# Coplanar charges at a dielectric interface and the arithmetic mean permittivity

**Q.** Two charged defects sit on the boundary between air and an oxide. Coulomb's law asks for one permittivity and you have two. Which goes in?

**A.** Let the fields decide. Medium 1 fills $z>0$ with permittivity $\varepsilon_1$, and medium 2 fills $z<0$ with $\varepsilon_2$. Both are linear, isotropic and local, and the charges are at rest, so these are static permittivities. I use Gaussian units: $\nabla\cdot\mathbf D=4\pi\rho_{\rm free}$, $\mathbf D=\varepsilon\mathbf E$, $\mathbf E=-\nabla\phi$, with $\phi\to0$ at infinity.

A point charge in the plane $z=0$ sits where $\varepsilon$ jumps. I therefore put the charge $q$ at height $d>0$ in medium 1, solve that problem, and then lower the charge to the plane.

**Q.** What must the potential satisfy?

**A.** Near the charge it must behave as $q/(\varepsilon_1R)$, where $R$ is the distance to the charge. Elsewhere in each medium it obeys Laplace's equation. At $z=0$ there are two conditions. The tangential field is continuous, so $\phi$ is continuous. There is no free charge on the plane while $d>0$, so a flat Gaussian box gives continuity of $D_z$, that is, of $\varepsilon\,\partial_z\phi$.

Let $s$ be the distance in the plane from the foot of the charge, and define
$$R=\sqrt{s^2+(z-d)^2},\qquad R'=\sqrt{s^2+(z+d)^2}.$$
Try
$$\phi=\frac1{\varepsilon_1}\left(\frac qR+\frac{q'}{R'}\right)\ (z>0),\qquad \phi=\frac{q''}{\varepsilon_2R}\ (z<0).$$
The image $q'$ sits at $z=-d$, outside the region where its term is used. The charge $q''$ sits at $z=+d$, outside the lower region. Neither adds a false source.

On the plane $R=R'=R_0=\sqrt{s^2+d^2}$. Continuity of $\phi$ gives
$$\frac{q+q'}{\varepsilon_1}=\frac{q''}{\varepsilon_2}.$$
For the second condition, $\partial_z(1/R)=-(z-d)/R^3$ becomes $+d/R_0^3$ at $z=0$, while $\partial_z(1/R')=-(z+d)/R'^3$ becomes $-d/R_0^3$. Hence
$$(q-q')\frac d{R_0^3}=q''\frac d{R_0^3}\quad\Rightarrow\quad q-q'=q''.$$
The dependence on $s$ has cancelled from both conditions, so two constants suffice. Substituting the second into the first gives $\varepsilon_2(q+q')=\varepsilon_1(q-q')$, and therefore
$$q'=\beta q,\quad \beta=\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2},\qquad q''=q-q'=\frac{2\varepsilon_2}{\varepsilon_1+\varepsilon_2}\,q .$$

**Q.** You guessed a form and fitted it. Another potential might meet the same conditions.

**A.** Suppose two do, and call their difference $u$. The singularities at the charge cancel, so $\nabla^2u=0$ throughout each medium, and
$$\nabla\cdot(\varepsilon u\nabla u)=\varepsilon|\nabla u|^2 .$$
Integrate over the two halves of a large ball. The divergence theorem leaves surface terms. On the interface the two halves contribute $\varepsilon u\,\partial_zu$ with opposite signs, and these cancel because $u$ and $\varepsilon\,\partial_zu$ are continuous. On the outer surface $u$ falls at least as $1/R$ and its gradient as $1/R^2$, while the area grows as $R^2$, so that term vanishes. What remains is
$$\int\varepsilon|\nabla u|^2\,dV=0 .$$
With $\varepsilon>0$, $u$ is constant, and it is zero at infinity. The guess is the solution.

**Q.** Still, no charge $q'$ exists inside the oxide. What produces the field?

**A.** Bound charge on the interface. The free charge and the bound charge around it act together as $q/\varepsilon_1$. On the plane this produces the normal field $E_0=-qd/(\varepsilon_1R_0^3)$. A surface density $\sigma$ adds $+2\pi\sigma$ just above and $-2\pi\sigma$ just below. Continuity of $D_z$ reads
$$\varepsilon_1(E_0+2\pi\sigma)=\varepsilon_2(E_0-2\pi\sigma),$$
so
$$\sigma=\frac{(\varepsilon_2-\varepsilon_1)E_0}{2\pi(\varepsilon_1+\varepsilon_2)}=\frac{\beta q}{\varepsilon_1}\,\frac d{2\pi R_0^3}.$$

The density $d/(2\pi R_0^3)$ has the potential $1/\sqrt{s^2+(|z|+d)^2}$. That function is continuous, harmonic off the plane, and its $z$-derivative jumps by $-2d/R_0^3$, which is $-4\pi$ times the density, as required. Seen from above, the sheet looks like a charge $\beta q/\varepsilon_1$ at $z=-d$. Seen from below, it looks like the same charge at $z=+d$, where it joins the source to give
$$\frac q{\varepsilon_1}(1+\beta)=\frac{2q}{\varepsilon_1+\varepsilon_2}=\frac{q''}{\varepsilon_2}.$$
Both parts of the image solution are recovered.

**Q.** Now lower the charge. Which side do I read the potential from?

**A.** Either. Hold the in-plane distance $r>0$ fixed and let $d\to0$. From above,
$$\phi\to\frac{q+q'}{\varepsilon_1r}=\frac{(1+\beta)q}{\varepsilon_1r}=\frac{2q}{(\varepsilon_1+\varepsilon_2)r},$$
because $1+\beta=2\varepsilon_1/(\varepsilon_1+\varepsilon_2)$. From below, $q''/(\varepsilon_2r)$ is the same expression. Had the charge come up from medium 2, the labels 1 and 2 would be exchanged, and the result is symmetric in them. So
$$\phi(r)=\frac q{\bar\varepsilon\,r},\qquad \bar\varepsilon=\frac{\varepsilon_1+\varepsilon_2}2 .$$

**Q.** The algebra gives an arithmetic mean. Why not a harmonic one, as for two capacitors in series?

**A.** Because the media carry flux side by side. With the charge in the plane, the field is radial and has the same strength $E(R)$ in both media. It has no normal component on the interface, so continuity of $D_z$ holds there without further bound charge away from the source. Gauss's law over a sphere, half in each medium, gives
$$2\pi R^2(\varepsilon_1+\varepsilon_2)E=4\pi q\quad\Rightarrow\quad E=\frac q{\bar\varepsilon R^2}.$$
The flux divides as $\varepsilon_1:\varepsilon_2$. For air and an oxide with $\varepsilon=3.9$, the oxide takes $3.9/4.9=0.796$ of it. A harmonic mean belongs to flux that crosses one layer and then another of equal thickness.

The mean was also tested by solving Poisson's equation on a mesh, with no images. For permittivities 1.0 and 3.9, the potential drop between 10 and 40 nm gave $\bar\varepsilon=2.442$ with 60 cells in each direction from the charge and 2.448 with 110, against 2.450 from the formula. For 11.7 and 3.9 the finer mesh gave 7.793, against 7.8.

**Q.** You have a potential. I asked about an interaction energy, and energies in dielectrics come with factors of one half.

**A.** The half is there, but the pair is counted twice. In a linear medium the total work of assembly is $\frac12\sum_iq_i\phi(\mathbf r_i)$. The part containing both charges is
$$W=\frac12\left(q_1\frac{q_2}{\bar\varepsilon r}+q_2\frac{q_1}{\bar\varepsilon r}\right)=\frac{q_1q_2}{\bar\varepsilon\,r}.$$
By superposition, any set of coplanar charges has the interaction energy $\sum_{i<j}q_iq_j/(\bar\varepsilon r_{ij})$.

**Q.** And each charge's attraction to its own image? That blows up as $d\to0$.

**A.** It does. The image potential at the charge is $q'/(2d\,\varepsilon_1)$. It grows in proportion to the charge as the charge is built up, so here the half survives:
$$W_{\rm self}=\frac12\,q\,\frac{q'}{2d\,\varepsilon_1}=\frac{q^2(\varepsilon_1-\varepsilon_2)}{4\varepsilon_1(\varepsilon_1+\varepsilon_2)\,d}.$$
For an elementary charge in air, 0.3 nm above the oxide, with $e^2=1.440$ eV nm,
$$W_{\rm self}=\frac{1.440\times(1.0-3.9)}{4\times1.0\times4.9\times0.3}\ \text{eV}=-0.71\ \text{eV}.$$
The negative sign means attraction towards the oxide. This energy depends on $d$ and not on $r$, so it exerts no force along the plane and drops out of $W$. Its divergence belongs to the model of a point charge and a sharp boundary, which cannot be trusted at atomic distances, so the figure for 0.3 nm shows only the rough scale of the energy.

**Q.** Real charges are not exactly in the plane. Does a small height ruin the mean?

**A.** That depends on $d/r$. With both charges at height $d$ in medium 1,
$$W=\frac{q_1q_2}{\varepsilon_1}\left(\frac1r+\frac\beta{\sqrt{r^2+4d^2}}\right).$$
For $d\ll r$, use $1/\sqrt{r^2+4d^2}\approx(1-2d^2/r^2)/r$. The leading terms give $1/(\bar\varepsilon r)$, and the relative change is
$$\frac{\Delta W}W\approx-\frac{2\beta\bar\varepsilon}{\varepsilon_1}\frac{d^2}{r^2}=\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_1}\frac{d^2}{r^2},$$
since $2\beta\bar\varepsilon=\varepsilon_1-\varepsilon_2$. In the opposite limit, $d\gg r$, the image term is negligible and $W\to q_1q_2/(\varepsilon_1r)$: the pair sees its own medium.

If the charges lie on opposite sides, the lower solution applies, and
$$W=\frac{q_1q_2}{\bar\varepsilon R_{12}}$$
with their true separation $R_{12}$. Here the mean holds at any depth. For two elementary charges of like sign, with in-plane distance 10 nm and each a distance $d$ from an air–oxide interface, the energies in meV are:

| $d$ (nm) | both in air | both in oxide | one in each |
|---|---|---|---|
| 3.0 | 70.9 | 55.7 | 50.4 |
| 1.0 | 60.4 | 58.3 | 57.6 |
| 0.3 | 58.9 | 58.7 | 58.7 |

The three columns approach a common value. In the last column the reduction comes from the longer separation $\sqrt{r^2+4d^2}$.

**Q.** Give me a case from a device, with the arithmetic.

**A.** Take a monolayer channel on SiO$_2$ with air above, near a metal contact, with the gate holding the channel depleted. The carriers are electrons, and two defects, each with a single negative charge, lie 10 nm apart. With rough permittivities 1.0 and 3.9, $\bar\varepsilon=2.45$ and
$$W=\frac{1.440\ \text{eV nm}}{2.45\times10\ \text{nm}}=0.0588\ \text{eV}=58.8\ \text{meV},$$
or $9.42\times10^{-21}$ J. At 300 K, $kT=25.85$ meV, so $W=2.27\,kT$. The pair energy falls to $kT$ at 22.7 nm. At the same 10 nm, the geometric mean would have given 72.9 meV and the harmonic mean 90.5 meV, so the choice of mean matters.

**Q.** Your half-spaces contain no channel. The monolayer itself polarizes.

**A.** Then add it. Resolve the potential into plane waves along the interface, with wave number $k$. Laplace's equation makes each component decay as $e^{-k|z|}$, so the jump in $D_z$ is $(\varepsilon_1+\varepsilon_2)k\phi_k=2\bar\varepsilon k\phi_k$. Setting this equal to $4\pi q$ gives $\phi_k=2\pi q/(\bar\varepsilon k)$, which is the transform of $q/(\bar\varepsilon r)$: the mean again, without images.

A sheet of polarizability $\chi$ has polarization $-\chi\nabla\phi$ in the plane and hence bound charge $\chi\nabla^2\phi$, or $-\chi k^2\phi_k$. Thus
$$2\bar\varepsilon k\phi_k=4\pi(q-\chi k^2\phi_k)\ \Rightarrow\ \phi_k=\frac{2\pi q}{k(\bar\varepsilon+k\ell)},\quad \ell=2\pi\chi .$$
Back in real space, $\phi(r)=q\int_0^\infty J_0(kr)\,dk/(\bar\varepsilon+k\ell)$. Put $r_0=\ell/\bar\varepsilon$, write $1/(1+kr_0)=\int_0^\infty e^{-t(1+kr_0)}dt$, and use $\int_0^\infty J_0(kr)e^{-ka}dk=1/\sqrt{r^2+a^2}$:
$$\frac{\phi(r)}{q/(\bar\varepsilon r)}=\int_0^\infty\frac{e^{-t}\,dt}{\sqrt{1+t^2r_0^2/r^2}}\approx1-\frac{r_0^2}{r^2}\quad(r\gg r_0).$$
A rough $\ell=4$ nm for monolayer MoS$_2$ gives $r_0=1.63$ nm. The leading term is then $-2.7\,\%$ at 10 nm, and the full integral gives $-2.2\,\%$. At distances comparable with $r_0$ the simple law fails.

**Q.** There is also a gate under the oxide, and you mentioned a metal contact.

**A.** Put a grounded gate at $z=-t$, where $t$ is now the oxide thickness. Below the interface the component becomes proportional to $\sinh k(z+t)$, so $\varepsilon_2$ is replaced by $\varepsilon_2\coth kt$ in the jump condition. With $v=e^{-2kt}$ and $\coth kt=(1+v)/(1-v)$,
$$\phi_k=\frac{4\pi q}{k(\varepsilon_1+\varepsilon_2\coth kt)}=\frac{2\pi q}{\bar\varepsilon k}\,\frac{1-v}{1-\beta v}.$$
Expanding in $v$ gives $1+\sum_{n\ge1}(\beta^n-\beta^{n-1})v^n$. Each $v^n$ is an image at vertical distance $2nt$, so
$$\frac{\Delta W}W=\sum_{n\ge1}(\beta^n-\beta^{n-1})\frac r{\sqrt{r^2+4n^2t^2}} .$$
For $t=300$ nm this is $-2.1\,\%$. The half-space result needs $r\ll t$. At $r=t$ the energy is already down to 45 % of it, and for $r\gg t$ the potential falls as $2\varepsilon_1t^2q/(\varepsilon_2^2r^3)$, from the $k^2$ term of $k\phi_k$ at small $k$.

For the contact, take a tall grounded metal wall normal to the interface and cutting through both media, at distance $a$ from both defects. An image $-q$ at the mirror point in the same plane makes the potential vanish on the wall. Both source and image lie on the interface, so each carries $1/\bar\varepsilon$, and
$$W=\frac{e^2}{\bar\varepsilon}\left(\frac1r-\frac1{\sqrt{r^2+4a^2}}\right).$$
With $a=100$ nm the reduction is $10/\sqrt{10^2+200^2}$, or 5.0 %. Taken alone, this is the largest correction here, and it grows for defects nearer the contact. A real contact lies on top of the oxide and screens less. For a thin metal film in the plane of the interface, with its straight edge at the same distance $a$, the known solution for a grounded half-plane gives a reduction of $(2/\pi)\arctan(r/2a)$, or 3.2 %.

**Q.** What if the channel is not quite empty?

**A.** Mobile carriers of density $n$ respond, for small potentials, with charge density $-(e^2n/kT)\phi$. The jump condition becomes
$$2\bar\varepsilon k\phi_k=4\pi\left(q-\frac{e^2n}{kT}\phi_k\right)\ \Rightarrow\ \phi_k=\frac{2\pi q}{\bar\varepsilon(k+k_s)},\quad k_s=\frac{2\pi e^2n}{\bar\varepsilon kT},$$
where $kT$ is the thermal energy. For a parabolic band of mass $m^*$ and spin-valley factor $g$, in the dilute regime and with the Fermi level $\Delta$ below the band edge,
$$n=g\int\frac{d^2k}{(2\pi)^2}\,e^{-(\Delta+\hbar^2k^2/2m^*)/kT}=\frac{gm^*kT}{2\pi\hbar^2}\,e^{-\Delta/kT}.$$
With $m^*=0.5\,m$, $g=4$ and $\Delta=0.40$ eV, the prefactor is $1.08\times10^{13}$ cm$^{-2}$ and $n=2.1\times10^6$ cm$^{-2}$. The screening length $1/k_s$ is $3.4\times10^5$ nm. To return to real space, write $k/(k+k_s)=1-1/(1+k/k_s)$. The second term has the form met for the sheet, with $r_0$ replaced by $1/k_s$, so
$$\frac{\Delta W}W=-\int_0^\infty\frac{e^{-x}\,dx}{\sqrt{1+x^2/(k_sr)^2}} .$$
At 10 nm this gives an estimated shift of $-0.03\,\%$ without the gate, which makes it smaller still.

There is a weakness: at 10 nm the potential energy is $2.27\,kT$, so the linear response is no more than an estimate. I also assume that neither defect changes its charge. The negative defects chosen here repel the electrons. A positive defect could capture one: with the sheet included, a trial wave function $e^{-r/b}$ gives a binding energy of about 0.4 eV at $b\approx0.8$ nm. That is as large as $\Delta$, so such a defect could well be neutral, and the pair energy above would not apply. This estimate uses the static permittivity of the oxide, although the oxide lattice cannot fully follow so tightly bound an electron. With a rough optical value of 2.1 in place of 3.9, the same trial function gives about 0.53 eV, which makes capture more likely still. At so small a radius the continuum estimate is itself rough.

**Q.** So how close is 58.8 meV to a real device?

**A.** The permittivities, sheet length, mass and 300 nm oxide are rough typical values for monolayer MoS$_2$ on SiO$_2$. The defect spacing, contact distance and Fermi level are choices. Taken one at a time, the sheet, gate, wall and carriers lower $W$, while a height of 0.3 nm in air, without the sheet, raises it by 0.26 %. These shifts add to $-9\,\%$, but they are not independent. With sheet and gate together,
$$\phi(r)=q\int_0^\infty\frac{2J_0(kr)\,dk}{\varepsilon_1+\varepsilon_2\coth kt+2k\ell},$$
and the wall subtracts the same function at $\sqrt{r^2+4a^2}$. The gate weakens the wall's image, so its reduction falls from 5.0 % to 3.0 %, and the total is $-7.4\,\%$, or 54.4 meV. An air gap under the sheet matters too: if the sheet and the charges in it are raised 0.3 nm above the oxide, the total becomes $-5.0\,\%$, or about 56 meV. These figures are a guide, not a bound, because the contact was idealized as a tall wall and the gap is not well known.

The assumption most easily broken is depletion. Since $1/k_s\propto1/n$, the linear formula brings the screening length down to 10 nm at $n\approx7\times10^{10}$ cm$^{-2}$. At that density the same formula removes about three quarters of $W$, and at a tenth of it still about a quarter. These figures show only the scale at which screening sets in: at the higher density a disc of radius $1/k_s$ holds about 0.2 carriers on average, too few for a mean-field response to be reliable. A channel that is switched on needs a screened interaction, not a corrected value of $\bar\varepsilon$. Covering the channel with a dielectric much thicker than $r$ is a different kind of change: replace $\varepsilon_1$ and take the mean again. The effect need not be small. In the half-space formula, a cover of permittivity 20 in place of air lowers $W$ by about 80 %. A cover of such high permittivity reaches this limit slowly. With air above it, and without sheet or gate, $W$ at 10 nm still exceeds the value from the new mean by 23 % for a 50 nm cover and 12 % for a 100 nm cover, and covers of 10 and 30 nm lower $W$ by only 57 % and 72 %.

**Q.** Could the field of the charges themselves spoil the linear response of the oxide?

**A.** Not at this separation. The field of one charge at the other is $W/(er)=5.88$ mV/nm, or 0.059 MV/cm, about 0.6 % of a rough oxide breakdown field of 10 MV/cm. Without the sheet, the field rises as $1/R^2$ towards either charge and reaches that breakdown value at about 0.8 nm; the sheet makes the rise slower. Within atomic distances the continuum description fails as well. The mean permittivity describes how two charges act on each other across many atomic spacings; it does not describe the surroundings of one defect. Further figures are in the numerical output below.

## Calculated quantities

```
permittivity of air, oxide: 1.0, 3.9
distance r: 10.0 nm; temperature: 300 K
e^2: 1.43996 eV nm; kT: 25.85 meV
arithmetic mean eps_bar: 2.450
image charge q'/q, source in air: -0.5918
image charge q''/q, source in air: 1.5918
pair energy: 58.77 meV = 9.417e-21 J
pair energy / kT: 2.27
distance where pair energy = kT: 22.7 nm
geometric mean 1.975 would give 72.92 meV
harmonic mean 1.592 would give 90.46 meV
pair energy in meV: both in air, both in oxide, one in each
  d = 3.0 nm: 70.92, 55.66, 50.40
  d = 1.0 nm: 60.43, 58.35, 57.63
  d = 0.3 nm: 58.93, 58.73, 58.67
  d = 0.1 nm: 58.79, 58.77, 58.76
self-image energy in air at 0.3 nm: -0.710 eV
Poisson eps_bar, 60 cells: 2.4424
Poisson eps_bar, 110 cells: 2.4477
mesh shift of eps_bar: +0.0054
Poisson eps_bar for 11.7 and 3.9: 7.7930
flux fraction into oxide, Poisson: 0.7959
flux fraction into oxide, formula: 0.7959
largest image/bound-charge mismatch: 1.1e-16
Poisson minus sheet formula: +0.09 %
Poisson minus carrier formula: +0.06 %
Poisson minus gate formula: +0.06 %
sheet length: 4.0 nm; divided by eps_bar: 1.63 nm
oxide thickness: 300 nm; contact distance: 100 nm
mass ratio: 0.5; spin-valley factor: 4
Fermi level below band edge: 0.40 eV
band density: 1.08e+13 cm^-2
residual carriers: 2.06e+06 cm^-2
carrier screening length 1/qs: 3.40e+05 nm
shift of pair energy from each neglected effect:
  sheet polarizability: -2.241 %
  gate under oxide: -2.084 %
  metal contact wall: -4.994 %
  residual carriers: -0.031 %
  height above oxide: +0.260 %
  simple sum: -9.09 %
field of one charge at the other: 0.0588 MV/cm
rough oxide breakdown field: 10 MV/cm
field / breakdown field: 0.0059
```
